# The Ionic Contribution to the Static Permittivity of Rocksalt MgO

## Problem

An oxide in a gate stack responds to a static field in two ways. Its electrons shift while the nuclei stay in place, and its positive and negative ions move apart. The first response gives the electronic permittivity $\varepsilon_\infty$. The second adds an ionic contribution $\Delta\varepsilon$, so that the static relative permittivity is

$$
\varepsilon_s=\varepsilon_\infty+\Delta\varepsilon .
$$

Consider bulk rocksalt MgO with these data:

- Born charge number $Z^*=1.96$, positive for Mg and negative for O;
- transverse optical (TO) wavenumber $\tilde\nu_{TO}=400\ \mathrm{cm^{-1}}$;
- cubic lattice parameter $a\approx4.2$ Å, a rough measured value;
- electronic permittivity $\varepsilon_\infty\approx3$, also a rough measured value;
- atomic masses $24.305$ u for Mg and $15.999$ u for O.

(a) Derive $\Delta\varepsilon$ in terms of $Z^*$, $\tilde\nu_{TO}$, $a$ and the masses.

(b) Evaluate $\Delta\varepsilon$ and $\varepsilon_s$.

(c) Find the relative displacement of the two sublattices, and the ionic polarization, when the field inside the oxide is $1.0\times10^8$ V/m.

Use SI units. Treat the ions as harmonic and the response as linear, and keep the shape of the crystal cell fixed.

## Hints

1. Write the energy of one Mg–O pair as a quadratic function of the relative displacement $u$ and the macroscopic field $E$. One derivative gives the force, the other the dipole moment.

2. The spring constant in this energy belongs to $E=0$. Ask which long-wavelength optical vibration has no macroscopic field.

3. Both ions move in the vibration. Subtract their accelerations, not their forces.

4. Count the Mg–O pairs in the cubic cell before choosing the volume.

5. A wavenumber in $\mathrm{cm^{-1}}$ must be converted to $\mathrm{m^{-1}}$ and multiplied by $2\pi c$ to give an angular frequency.

## Full solution

### (a) Derivation

**Energy of one pair.** Let $u_1$ and $u_2$ be the displacements of the Mg and O sublattices along the field, and let $u=u_1-u_2$. Moving the whole crystal rigidly costs no energy, so the energy depends on $u$ alone. There is no term linear in $u$ at zero field, because $u=0$ is the equilibrium structure. Cubic symmetry makes the response the same along every direction, so scalar coefficients suffice.

Let $V$ be the volume per pair. To second order, the energy function appropriate to a fixed field $E$ is

$$
F(u,E)=\frac12ku^2-Z^*e\,uE-\frac12\varepsilon_0V(\varepsilon_\infty-1)E^2 .
$$

Here $k$ is the spring constant at zero macroscopic field. The middle term defines the Born charge: $Z^*e$ is the dipole moment produced per unit relative displacement at $E=0$. It includes the electronic charge that flows as the ions move, so it need not equal a charge counted around a resting ion. The last term describes the electronic response with the ions clamped.

The dipole moment of the pair is $VP=-\partial F/\partial E$, which gives

$$
P=\varepsilon_0(\varepsilon_\infty-1)E+\frac{Z^*e\,u}{V}.
$$

The force on the relative coordinate is

$$
-\frac{\partial F}{\partial u}=-ku+Z^*eE .
$$

The same $Z^*$ appears in both equations because both come from the single mixed term in $F$.

**Equation of motion.** Since $u=u_1-u_2$, the forces on the two sublattices, per pair, are opposite:

$$
M_1\ddot u_1=-ku+Z^*eE,\qquad
M_2\ddot u_2=+ku-Z^*eE .
$$

Divide each equation by its mass and subtract the second from the first:

$$
\ddot u=\left(\frac1{M_1}+\frac1{M_2}\right)(-ku+Z^*eE).
$$

With the reduced mass $\mu=M_1M_2/(M_1+M_2)$, the bracket is $1/\mu$, so

$$
\mu\ddot u=-ku+Z^*eE .
$$

**Why the TO frequency gives $k$.** Take an optical wave whose wavelength is long compared with the lattice spacing, but short enough for retardation to be neglected. The field is then electrostatic and points along the wave vector. Let $E_L$ and $u_L$ be the components of field and displacement in that direction. With no free charge, the component of $D=\varepsilon_0E+P$ along the wave vector vanishes:

$$
0=\varepsilon_0E_L+\varepsilon_0(\varepsilon_\infty-1)E_L+\frac{Z^*e\,u_L}{V}
=\varepsilon_0\varepsilon_\infty E_L+\frac{Z^*e\,u_L}{V}.
$$

In a transverse wave $u_L=0$, and therefore $E_L=0$. The equation of motion becomes $\mu\ddot u=-ku$. An oscillation at angular frequency $\omega_{TO}$ has $\ddot u=-\omega_{TO}^2u$, so

$$
k=\mu\omega_{TO}^2,\qquad \omega_{TO}=2\pi c\,\tilde\nu_{TO}.
$$

The microscopic fields of neighbouring ions have not been discarded. Their effects at zero macroscopic field are contained in $k$ and $Z^*$, so no separate local-field factor is to be added.

**Static response.** In a static field $\ddot u=0$. The force balance gives

$$
ku=Z^*eE
\quad\Longrightarrow\quad
u=\frac{Z^*eE}{\mu\omega_{TO}^2}.
$$

Insert this in the polarization:

$$
P=\varepsilon_0(\varepsilon_\infty-1)E+
\frac{(Z^*e)^2}{V\mu\omega_{TO}^2}E .
$$

Now form $D=\varepsilon_0E+P$. The term $\varepsilon_0E$ cancels the $-1$ in the electronic part:

$$
D=\varepsilon_0\left[\varepsilon_\infty+
\frac{(Z^*e)^2}{\varepsilon_0V\mu\omega_{TO}^2}\right]E .
$$

Comparison with $D=\varepsilon_0\varepsilon_sE$ identifies the ionic contribution:

$$
\boxed{\Delta\varepsilon=
\frac{(Z^*e)^2}{\varepsilon_0V\mu\omega_{TO}^2}}
$$

The cubic cell of rocksalt contains four Mg–O pairs, so $V=a^3/4$.

**Limits.** At fixed masses, $Z^*$ and $V$, a stiffer lattice has a larger $\omega_{TO}$ and a smaller ionic response. Only the product $k=\mu\omega_{TO}^2$ matters: a change of isotope at fixed $k$ shifts $\omega_{TO}$ but leaves $\Delta\varepsilon$ unchanged. If $\omega_{TO}$ tends to zero at fixed $Z^*$, the harmonic formula diverges. The displacement at a given field then grows without limit, and the neglected higher powers of $u$ must be restored.

The formula is also the low-frequency limit of a more general one. For a field oscillating at angular frequency $\omega$, replace $\ddot u$ by $-\omega^2u$. The equation of motion gives $u=Z^*eE/[\mu(\omega_{TO}^2-\omega^2)]$, and the ionic part of the permittivity becomes

$$
\Delta\varepsilon(\omega)=\Delta\varepsilon\,
\frac{\omega_{TO}^2}{\omega_{TO}^2-\omega^2}.
$$

For $\omega\ll\omega_{TO}$ this returns the static value. For $\omega$ far above $\omega_{TO}$, but still far below electronic excitation frequencies, it tends to zero: the ions cannot follow, and $\varepsilon_\infty$ remains. Near $\omega_{TO}$ this undamped expression fails, because damping limits the resonance.

### (b) Numbers

The volume per pair is

$$
V=\frac{(4.2\times10^{-10}\ \mathrm m)^3}{4}
=1.8522\times10^{-29}\ \mathrm{m^3}.
$$

The reduced mass is

$$
\mu=\frac{24.305\times15.999}{24.305+15.999}
\times1.660539\times10^{-27}\ \mathrm{kg}
=1.6021\times10^{-26}\ \mathrm{kg}.
$$

Since $400\ \mathrm{cm^{-1}}$ is $400\times100\ \mathrm{m^{-1}}$,

$$
\omega_{TO}=2\pi\times299792458\times(400\times100)\ \mathrm{rad/s}
=7.5346\times10^{13}\ \mathrm{rad/s}.
$$

It is convenient to read $\Delta\varepsilon$ as a ratio of two stiffnesses. The denominator is the spring constant at zero macroscopic field:

$$
k=1.6021\times10^{-26}\times(7.5346\times10^{13})^2\ \mathrm{N/m}
=90.95\ \mathrm{N/m}.
$$

The numerator is an electrostatic stiffness set by the Born charge and the volume:

$$
S=\frac{(Z^*e)^2}{\varepsilon_0V}
=\frac{(1.96\times1.602177\times10^{-19})^2}
{8.854188\times10^{-12}\times1.8522\times10^{-29}}\ \mathrm{N/m}
=601.3\ \mathrm{N/m}.
$$

Hence

$$
\Delta\varepsilon=\frac Sk=\frac{601.3}{90.95}=6.611\approx6.6 .
$$

The two-figure lattice parameter does not justify the later digits. With $\varepsilon_\infty\approx3$, the static permittivity is

$$
\varepsilon_s\approx3+6.611=9.61\approx9.6 ,
$$

where the rounding of $\varepsilon_\infty$ passes directly into the sum and alone makes it uncertain by about half a unit. The rounding of $a$ can add about a quarter of a unit more. For these inputs the ionic contribution is more than twice the electronic one, $\varepsilon_\infty$, even though that number includes the vacuum value of 1; across the rounding range $\varepsilon_\infty=2.5$ to $3.5$ the ratio runs from 2.6 to 1.9.

The volume deserves care. Assigning one pair to the whole cubic cell would make $V$ four times too large and give $1.65$. The formula for a single pair must be used with the volume of a single pair.

**A check of the counting.** The same response was calculated numerically for an eight-ion cubic cell with explicit nearest-neighbour springs. The springs were scaled to place the infrared-active mode at $400\ \mathrm{cm^{-1}}$, and the static force balance was solved for all ionic coordinates. The individual masses and the full cell volume entered, not $\mu$ and $V$. The result was again $6.611$, and two different ratios of spring constants agreed with the formula. This tests the reduced mass and the pair counting. The agreement of the two ratios is expected: for a uniform shift of one sublattice the springs along and across the bonds enter only through one sum, and the scaling to $400\ \mathrm{cm^{-1}}$ fixes that sum. It does not test the supplied Born charge or wavenumber.

### (c) Displacement and polarization

The field in the force balance is the macroscopic field inside the oxide. For $E=1.0\times10^8$ V/m,

$$
u=\frac{1.96\times1.602177\times10^{-19}\times1.0\times10^8}{90.95}\ \mathrm m
=3.453\times10^{-13}\ \mathrm m .
$$

The Mg sublattice moves along the field relative to the O sublattice. The nearest-neighbour distance is $a/2\approx2.1$ Å, so the displacement is less than 0.2% of it. This is consistent with a small-displacement treatment, although a small ratio does not by itself measure the anharmonic correction.

The corresponding ionic polarization is

$$
P_{\rm ion}=\frac{Z^*e\,u}{V}
=\frac{1.96\times1.602177\times10^{-19}\times3.453\times10^{-13}}
{1.8522\times10^{-29}}\ \mathrm{C/m^2}
=5.854\times10^{-3}\ \mathrm{C/m^2}.
$$

The total polarization also contains the electronic part $\varepsilon_0(\varepsilon_\infty-1)E$.

These results describe a bulk harmonic crystal with given parameters. Strain, defects, interfaces and changes of the vibrations in a thin film are left out, so the permittivity of an actual gate layer can differ. Leakage and breakdown are also outside the model, which does not say whether a given layer sustains this field of 1 MV/cm.

## Variation 1: the longitudinal mode

*Find the longitudinal optical (LO) wavenumber. Should it replace the TO wavenumber when the field is normal to the oxide film?*

In a longitudinal wave $u_L=u$. The condition on $D$ found above now gives a field opposing the displacement:

$$
E=-\frac{Z^*e\,u}{\varepsilon_0\varepsilon_\infty V}.
$$

Insert it in the equation of motion:

$$
\mu\ddot u=-\left[k+\frac{(Z^*e)^2}{\varepsilon_0\varepsilon_\infty V}\right]u
=-\left(k+\frac{S}{\varepsilon_\infty}\right)u .
$$

Setting $\ddot u=-\omega_{LO}^2u$ and using $S=k\,\Delta\varepsilon$ and $k=\mu\omega_{TO}^2$,

$$
\omega_{LO}^2=\omega_{TO}^2\left(1+\frac{\Delta\varepsilon}{\varepsilon_\infty}\right)
=\omega_{TO}^2\,\frac{\varepsilon_s}{\varepsilon_\infty}.
$$

This is the Lyddane–Sachs–Teller relation for one infrared-active mode. Numerically,

$$
\tilde\nu_{LO}=400\sqrt{\frac{9.61}{3}}\ \mathrm{cm^{-1}}
\approx716\ \mathrm{cm^{-1}}.
$$

Because $\varepsilon_\infty$ is known to only one figure, the data support no more than "about $700\ \mathrm{cm^{-1}}$". The eight-ion calculation, with the opposing field added to its force matrix and the same inputs, reproduces the relation between the two frequencies.

The TO wavenumber must still be used in $\Delta\varepsilon$, even for a field normal to the film. Permittivity relates $D$ to the internal field $E$, and at given $E$ the restoring constant is $k$. The larger constant $k+S/\varepsilon_\infty$ applies when $D$ is held fixed. To see that the two descriptions agree, write $E=(D-Z^*eu/V)/(\varepsilon_0\varepsilon_\infty)$ in the static balance $ku=Z^*eE$ and collect the terms in $u$:

$$
\left(k+\frac{S}{\varepsilon_\infty}\right)u
=\frac{Z^*eD}{\varepsilon_0\varepsilon_\infty}.
$$

The bracket equals $k\varepsilon_s/\varepsilon_\infty$, so $u=Z^*eD/(k\varepsilon_0\varepsilon_s)=Z^*eE/k$, as before. Putting the LO wavenumber into the boxed formula would count the opposing field in the stiffness while still treating $E$ as given. It would yield $2.06$ instead of $6.6$.

## Variation 2: sensitivity to the inputs

*For which lattice parameter would the ionic contribution be 6.5, with the other inputs unchanged? Which way does it change if the crystal expands?*

At fixed masses, the boxed formula scales as

$$
\Delta\varepsilon\propto (Z^*)^2\,\tilde\nu_{TO}^{-2}\,a^{-3}.
$$

The required lattice parameter is therefore

$$
a=4.2\left(\frac{6.611}{6.5}\right)^{1/3}\text{Å}=4.224\ \text{Å}.
$$

This rounds to the given 4.2 Å, so the data do not distinguish 6.6 from 6.5. Increasing one input by 1% at a time changes $\Delta\varepsilon$ by $+2.01\%$ for $Z^*$, $-1.97\%$ for $\tilde\nu_{TO}$ and $-2.94\%$ for $a$, each relative to its original value.

The last figure is not a prediction for a crystal that really expands, because its vibrations change as well. Suppose that $\omega_{TO}\propto V^{-\gamma}$ over a small range of volume, with $Z^*$ fixed. Then

$$
\Delta\varepsilon\propto\frac{1}{V\omega_{TO}^2}
\propto V^{-1}V^{2\gamma}=V^{2\gamma-1}.
$$

For $\gamma>1/2$ the softening of the mode outweighs the dilution of the dipoles, and expansion raises the ionic permittivity. For $\gamma<1/2$ it lowers it. If the Born charge also varies, as $Z^*\propto V^{z}$, the exponent becomes $2\gamma+2z-1$ and the threshold moves to $\gamma=1/2-z$. The sign therefore requires the volume dependence of the TO frequency and of $Z^*$, which single values cannot supply.

## Computed values

```
Born charge number: 1.96
TO wavenumber: 400 cm^-1
Lattice parameter, rough input: 4.2 angstrom
Electronic permittivity, rough input: 3
Mg atomic mass: 24.305 u
O atomic mass: 15.999 u
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-12 F/m
Atomic mass unit: 1.660539e-27 kg
Speed of light: 299792458 m/s
Volume per ion pair: 1.8522e-29 m^3
Reduced mass: 1.6021e-26 kg
TO angular frequency: 7.5346e+13 rad/s
Short-circuit spring constant: 90.95 N/m
Electrostatic stiffness: 601.3 N/m
Ionic permittivity, formula: 6.611
Ionic permittivity, explicit lattice: 6.611
Static permittivity: 9.61
LO wavenumber: 716.0 cm^-1
Internal field: 1.0e+08 V/m
Relative ion displacement: 3.453e-13 m
Ionic polarization: 5.854e-03 C/m^2
Lattice parameter for 6.5: 4.224 angstrom
Change for Born charge +1%: +2.01 %
Change for TO wavenumber +1%: -1.97 %
Change for lattice parameter +1%: -2.94 %
Wrong result, one pair per cubic cell: 1.65
Wrong result, LO used for TO: 2.06
```
